# Misfit and the linear-instability thickness of a wetting strained film: a numerical check

```python
"""Result under test: for a coherent strained film with wetting energy
W(h) = B exp(-h/delta) per projected area, on a deep substrate of equal moduli,
    h_c = delta ln(4 gamma B/(delta^2 a^2)),  a = 2 E (1+nu) misfit^2/(1-nu),
so doubling the misfit lowers h_c by 4 delta ln 2 while both h_c are positive.
h: thickness; h_c: linear-instability thickness; gamma: surface energy;
E, nu: Young modulus and Poisson ratio; k: wavenumber of the surface wave.
Units: nm, GPa, s. Then 1 GPa nm = 1 J/m^2 and 1 GPa nm^3 = 1e-18 J.
"""
import numpy as np
from scipy.constants import k as boltzmann
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar

# Round model inputs, roughly in the regime of SiGe films on Si
E, nu = 130.0, 0.27
gamma, B, delta = 1.2, 0.1, 0.2
misfits = (0.02, 0.04)
layer = 0.14
soft_ratio = 0.8
temperature, diffusivity = 900.0, 1.0e3
site_density, atom_volume, deposition = 7.0, 0.02, 0.01
burgers = 0.38


def elastic_a(misfit):
    return 2 * E * (1 + nu) * misfit**2 / (1 - nu)


def h_formula(misfit, wetting=B):
    return delta * np.log(4 * gamma * wetting / (delta * elastic_a(misfit))**2)


def wetting_curvature(h):
    return B / delta**2 * np.exp(-h / delta)


# ---- Energy of a wavy film from volume and surface integrals ----
theta = 2 * np.pi * np.arange(16) / 16
lag_x, lag_w = np.polynomial.laguerre.laggauss(8)
leg_x, leg_w = np.polynomial.legendre.leggauss(8)
shear = E / (2 * (1 + nu))
lame = E * nu / ((1 + nu) * (1 - 2 * nu))


def trial_strains(zeta, k):
    """Strains of four trial displacements; zeta is height from mean surface."""
    c, s = np.cos(theta)[:, None], np.sin(theta)[:, None]
    g0 = np.exp(k * zeta)
    g1, d0, d1 = k * zeta * g0, k * g0, k * (1 + k * zeta) * g0
    zero = np.zeros_like(g0)
    exx = np.array([k * c * g0, k * c * g1, zero, zero])
    ezz = np.array([zero, zero, c * d0, c * d1])
    gxz = np.array([s * d0, s * d1, -k * s * g0, -k * s * g1])
    return exx, ezz, gxz


def elastic_relaxation(misfit, k, h0, amp):
    """Minimum over trial displacements of elastic energy per area."""
    wave = amp * np.cos(theta)[:, None]
    exx, ezz, gxz = trial_strains(wave - lag_x / (2 * k), k)
    weight = lag_w * np.exp(lag_x) / (2 * k) / len(theta)

    def overlap(p, q):
        return np.einsum('iab,jab,b->ij', p, q, weight)

    cross = overlap(exx, ezz)
    stiffness = ((lame + 2 * shear) * (overlap(exx, exx) + overlap(ezz, ezz))
                 + lame * (cross + cross.T) + shear * overlap(gxz, gxz))
    top = h0 + wave
    z = top * (leg_x + 1) / 2
    film_exx = trial_strains(z - h0, k)[0]
    film_weight = top * leg_w / 2 / len(theta)
    stress = E * misfit / (1 - nu)
    load = stress * np.einsum('iab,ab->i', film_exx, film_weight)
    return -0.5 * load @ np.linalg.solve(stiffness, load)


def energy_curvature(misfit, k, h0, true_area=False):
    """4 (F(amp)-F(0))/amp^2, with F the energy per projected area."""
    amp = 0.002
    h = h0 + amp * np.cos(theta)
    stretch = np.sqrt(1 + (k * amp * np.sin(theta))**2)
    wet = B * np.exp(-h / delta) * (stretch if true_area else 1)
    surface = np.mean(gamma * (stretch - 1) + wet - B * np.exp(-h0 / delta))
    return 4 * (surface + elastic_relaxation(misfit, k, h0, amp)) / amp**2


def threshold(curvature):
    """Thickness where the lowest curvature over all k vanishes, and that k."""
    def lowest(h):
        return minimize_scalar(lambda k: curvature(k, h), bounds=(0.01, 1.5),
                               method='bounded', options={'xatol': 1e-7})
    h = brentq(lambda h: lowest(h).fun, 0.1, 3.0, xtol=1e-9)
    return h, lowest(h).x


# Relaxation energy is -(amp^2/4) a k at any mean thickness
for h0 in (0.5, 3.0):
    for k in (0.08, 0.4):
        measured = -4 * elastic_relaxation(0.04, k, h0, 0.002) / (0.002**2 * k)
        assert abs(measured / elastic_a(0.04) - 1) < 1e-4

direct = [threshold(lambda k, h, m=m: energy_curvature(m, k, h))
          for m in misfits]
for m, (h, k) in zip(misfits, direct):
    assert abs(h - h_formula(m)) < 2e-5
    assert abs(k / (elastic_a(m) / (2 * gamma)) - 1) < 2e-3
shift_direct = direct[0][0] - direct[1][0]
shift = 4 * delta * np.log(2)
assert abs(shift_direct - shift) < 4e-5

# Above the limiting misfit even a very thin flat film is unstable
misfit_limit = np.sqrt(np.sqrt(gamma * B) * (1 - nu) / (delta * E * (1 + nu)))
for factor, unstable in ((0.95, False), (1.05, True)):
    m = factor * misfit_limit
    lowest = min(energy_curvature(m, k, 0.01) for k in np.linspace(0.2, 3, 300))
    assert (lowest < 0) == unstable


# ---- Layered elasticity: film and substrate may have different moduli ----
def layer_solution(z, k, sign, kind, young):
    """U, V, shear and normal stress: u_x = U sin(kx), u_z = V cos(kx)."""
    g = young / (2 * (1 + nu))
    lam = young * nu / ((1 + nu) * (1 - 2 * nu))
    e, q = np.exp(sign * k * z), 3 - 4 * nu
    if kind == 0:
        u, v, du, dv = -e, sign * e, -sign * k * e, k * e
    else:
        u, v = -k * z * e, (sign * k * z - q) * e
        du = -k * e * (1 + sign * k * z)
        dv = k * e * (sign + k * z - sign * q)
    return np.array([u, v, g * (du - k * v), (lam + 2 * g) * dv + lam * k * u])


def layered_a(misfit, k, h, film_young):
    stress = film_young * misfit / (1 - nu)
    modes = [(1, 0), (1, 1), (-1, 0), (-1, 1)]
    matrix = np.zeros((6, 6))
    surface = np.array([layer_solution(h, k, s, n, film_young)
                        for s, n in modes]).T
    matrix[:4, :4] = np.array([layer_solution(0, k, s, n, film_young)
                               for s, n in modes]).T
    matrix[:4, 4:] = -np.array([layer_solution(0, k, s, n, E)
                                for s, n in modes[:2]]).T
    matrix[4:, :4] = surface[2:]
    coefficients = np.linalg.solve(matrix, [0, 0, 0, 0, -stress * k, 0])
    return -stress * (surface[0] @ coefficients[:4])


for h in (0.5, 5.0):
    assert abs(layered_a(0.04, 0.3, h, E) / elastic_a(0.04) - 1) < 1e-9
soft = soft_ratio * E
soft_stress = soft * 0.04 / (1 - nu)
for kh, young in ((1e-3, E), (9.0, soft)):
    limit = 2 * (1 - nu**2) * soft_stress**2 / young
    assert abs(layered_a(0.04, 1.0, kh, soft) / limit - 1) < 5e-3
soft_h = [threshold(lambda k, h, m=m: gamma * k**2 + wetting_curvature(h)
                    - k * layered_a(m, k, h, soft))[0] for m in misfits]

# ---- Wetting energy counted per true area instead of projected area ----
true_h = [threshold(lambda k, h, m=m: energy_curvature(m, k, h, True))[0]
          for m in misfits]
for m, h in zip(misfits, true_h):
    u = (-gamma + np.sqrt(gamma**2 + (delta * elastic_a(m))**2)) / 2
    assert abs(h + delta * np.log(u / B)) < 2e-5

# ---- Surface diffusion: nonlinear evolution against the linear rate ----
thermal = boltzmann * temperature / 1e-18
mobility = diffusivity * site_density * atom_volume**2 / thermal


def linear_rate(misfit, k, h):
    return mobility * k**2 * (elastic_a(misfit) * k - gamma * k**2
                              - wetting_curvature(h))


def evolve(misfit, k, h0, duration):
    waves = k * np.arange(9)

    def derivative(f):
        spectrum = 1j * waves * np.fft.rfft(f)
        spectrum[-1] = 0
        return np.fft.irfft(spectrum, 16)

    def velocity(_, h):
        slope = derivative(h)
        potential = (-B / delta * np.exp(-h / delta)
                     - gamma * derivative(slope / np.sqrt(1 + slope**2))
                     - elastic_a(misfit) * np.fft.irfft(waves * np.fft.rfft(h), 16))
        return mobility * np.fft.irfft(-waves**2 * np.fft.rfft(potential), 16)

    start = h0 + 1e-3 * np.cos(theta)
    end = solve_ivp(velocity, (0, duration), start, method='BDF',
                    rtol=1e-8, atol=1e-11).y[:, -1]
    return np.log(2 * np.mean(end * np.cos(theta)) / 1e-3) / duration


for offset in (-0.5, 0.5):
    k = elastic_a(0.04) / (2 * gamma)
    h0 = h_formula(0.04) + offset * delta
    rate = linear_rate(0.04, k, h0)
    assert np.sign(rate) == np.sign(offset)
    assert abs(evolve(0.04, k, h0, 1 / abs(rate)) / rate - 1) < 2e-3

# Thickness at which a wave has grown tenfold while the film is deposited
onset = []
for m in misfits:
    heights = np.linspace(0, 12, 6001)
    ks = np.linspace(0.02, 1, 150)[:, None] * elastic_a(m) / gamma
    gain = cumulative_trapezoid(np.maximum(linear_rate(m, ks, heights), 0),
                                heights, axis=1, initial=0) / deposition
    reached = gain.max(axis=0) >= np.log(10)
    assert reached.any()
    onset.append(heights[np.argmax(reached)])

# ---- Image force on an edge dislocation, from cancelled surface tractions ----
strength = shear * burgers / (2 * np.pi * (1 - nu))


def image_stress(depth):
    def contribution(s):
        r2 = s**2 + depth**2
        tx = strength * s * (s**2 - depth**2) / r2**2
        tz = strength * depth * (s**2 - depth**2) / r2**2
        return -2 / np.pi * (tx * s + tz * depth) / r2 * s**2 / r2
    return abs(quad(contribution, -np.inf, np.inf)[0])


balance = [burgers / (8 * np.pi * (1 + nu) * m) for m in misfits]
for m, depth in zip(misfits, balance):
    assert abs(image_stress(depth) / (E * m / (1 - nu)) - 1) < 1e-6

# ---- Printed example ----
print(f"Young modulus E = {E:.0f} GPa; Poisson ratio nu = {nu:.2f}")
print(f"surface energy gamma = {gamma:.2f} J/m^2")
print(f"wetting energy B = {B:.2f} J/m^2; decay length delta = {delta:.2f} nm")
for i, m in enumerate(misfits):
    a = elastic_a(m)
    print(f"--- misfit {100*m:.0f} % ---")
    print(f"film stress sigma0 = {E*m/(1-nu):.3f} GPa")
    print(f"elastic coefficient a = {a:.4f} GPa")
    print(f"a^2/(4 gamma) = {a*a/(4*gamma):.6f} GPa/nm")
    print(f"critical wavenumber = {a/(2*gamma):.4f} 1/nm")
    print(f"critical wavelength = {4*np.pi*gamma/a:.2f} nm")
    print(f"h_c, formula = {h_formula(m):.4f} nm")
    print(f"h_c, direct energy search = {direct[i][0]:.4f} nm")
    print(f"h_c in atomic layers = {h_formula(m)/layer:.2f}")
    print(f"h_c, softer film = {soft_h[i]:.4f} nm")
    print(f"h_c, wetting per true area = {true_h[i]:.4f} nm")
    print(f"tenfold growth during deposition at h = {onset[i]:.2f} nm")
    print(f"dislocation force-balance depth = {balance[i]:.3f} nm")
print("--- effect of doubling the misfit ---")
print(f"lowering 4 delta ln 2 = {shift:.4f} nm = {10*shift:.3f} angstrom")
print(f"lowering, direct energy search = {shift_direct:.4f} nm")
print(f"lowering in atomic layers = {shift/layer:.2f}")
print(f"largest misfit with positive h_c = {100*misfit_limit:.2f} %")
print(f"lowering, softer film = {soft_h[0]-soft_h[1]:.4f} nm")
print(f"lowering, wetting per true area = {true_h[0]-true_h[1]:.4f} nm")
print(f"lowering if B also doubles = "
      f"{h_formula(misfits[0])-h_formula(misfits[1], 2*B):.4f} nm")
print(f"lowering of tenfold-growth thickness = {onset[0]-onset[1]:.2f} nm")
print("--- inputs for neglected effects ---")
print(f"film/substrate modulus ratio = {soft_ratio:.2f}")
print(f"atomic layer = {layer:.2f} nm; Burgers length = {burgers:.2f} nm")
print(f"temperature = {temperature:.0f} K")
print(f"surface diffusivity = {diffusivity*1e-14:.1e} cm^2/s")
print(f"site density = {site_density:.1f} 1/nm^2")
print(f"atomic volume = {atom_volume:.3f} nm^3")
print(f"deposition rate = {deposition:.3f} nm/s")
print(f"mobility M = {mobility:.1f} nm^3/(GPa s)")
print("ALL CHECKS PASSED")
```

Output:

```
Young modulus E = 130 GPa; Poisson ratio nu = 0.27
surface energy gamma = 1.20 J/m^2
wetting energy B = 0.10 J/m^2; decay length delta = 0.20 nm
--- misfit 2 % ---
film stress sigma0 = 3.562 GPa
elastic coefficient a = 0.1809 GPa
a^2/(4 gamma) = 0.006820 GPa/nm
critical wavenumber = 0.0754 1/nm
critical wavelength = 83.34 nm
h_c, formula = 1.1808 nm
h_c, direct energy search = 1.1808 nm
h_c in atomic layers = 8.43
h_c, softer film = 1.3412 nm
h_c, wetting per true area = 1.1809 nm
tenfold growth during deposition at h = 3.00 nm
dislocation force-balance depth = 0.595 nm
--- misfit 4 % ---
film stress sigma0 = 7.123 GPa
elastic coefficient a = 0.7237 GPa
a^2/(4 gamma) = 0.109121 GPa/nm
critical wavenumber = 0.3016 1/nm
critical wavelength = 20.84 nm
h_c, formula = 0.6263 nm
h_c, direct energy search = 0.6263 nm
h_c in atomic layers = 4.47
h_c, softer film = 0.7675 nm
h_c, wetting per true area = 0.6270 nm
tenfold growth during deposition at h = 0.69 nm
dislocation force-balance depth = 0.298 nm
--- effect of doubling the misfit ---
lowering 4 delta ln 2 = 0.5545 nm = 5.545 angstrom
lowering, direct energy search = 0.5545 nm
lowering in atomic layers = 3.96
largest misfit with positive h_c = 8.75 %
lowering, softer film = 0.5737 nm
lowering, wetting per true area = 0.5538 nm
lowering if B also doubles = 0.4159 nm
lowering of tenfold-growth thickness = 2.31 nm
--- inputs for neglected effects ---
film/substrate modulus ratio = 0.80
atomic layer = 0.14 nm; Burgers length = 0.38 nm
temperature = 900 K
surface diffusivity = 1.0e-11 cm^2/s
site density = 7.0 1/nm^2
atomic volume = 0.020 nm^3
deposition rate = 0.010 nm/s
mobility M = 225.3 nm^3/(GPa s)
ALL CHECKS PASSED
```
